\section*{Symmetry-Allowed Linear Magnetoelectric Tensors by Signed Group Averaging}

\section{What the result decides}

Before computing a linear magnetoelectric response one must decide which field directions to run and which of the nine tensor entries to keep. For the easy-axis antiferromagnetic state of Cr$_2$O$_3$, two runs are enough: one field along the threefold axis and one perpendicular to it. For another antiferromagnetic order on the same atomic sites every entry vanishes, and a nonzero result would be numerical error or a sign of broken symmetry. The scheme below makes this decision from the atomic positions and magnetic moments.

For static, uniform fields, take the mixed term of the free-energy density to be
\begin{equation}
F_{\rm me}=-\alpha_{ij}E_iH_j ,
\end{equation}
with repeated indices summed. Differentiation gives both effects:
\begin{equation}
P_i=-\frac{\partial F_{\rm me}}{\partial E_i}=\alpha_{ij}H_j,
\qquad
\mu_0M_j=-\frac{\partial F_{\rm me}}{\partial H_j}=\alpha_{ij}E_i .
\end{equation}
The first index is electric and the second magnetic. In SI units $\alpha$ is in s/m, and ps/m is a convenient size. The crystal is unstrained and holds a single antiferromagnetic domain.

\section{The signed average}

Write an operation as $(R,\tau)$, where $R$ is a Cartesian orthogonal matrix and $\tau=-1$ if time is reversed, otherwise $\tau=1$. The electric field is a polar vector, even in time. The magnetic field is an axial vector, odd in time. Therefore
\begin{equation}
E'=RE,\qquad P'=RP,\qquad H'=\tau\det(R)\,RH .
\end{equation}
Let $\alpha'$ be the transformed tensor, so that $P'=\alpha'H'$. Substitution gives
\begin{equation}
R\alpha H=\tau\det(R)\,\alpha'RH .
\end{equation}
This holds for every $H$. Multiply from the right by $R^T$ and use $[\tau\det(R)]^2=1$:
\begin{equation}
\alpha'=\tau\det(R)\,R\alpha R^T .
\label{eq:trans}
\end{equation}
By Neumann's principle, $\alpha'=\alpha$ for each operation of the magnetic point group $G$.

Stack the entries of $\alpha$ row by row into a nine-component vector. Equation (\ref{eq:trans}) becomes multiplication by
\begin{equation}
D(g)=\tau\det(R)\,R\otimes R .
\end{equation}
Determinants, time-reversal signs and rotations all multiply under composition, so $D(g)D(h)=D(gh)$. Define
\begin{equation}
\Pi=\frac1{|G|}\sum_{h\in G}D(h).
\end{equation}
Multiplication by a fixed $g$ merely reorders the group, hence
\begin{equation}
D(g)\Pi=\frac1{|G|}\sum_hD(gh)=\Pi,
\qquad
\Pi^2=\frac1{|G|}\sum_gD(g)\Pi=\Pi .
\end{equation}
The first relation shows that $\Pi X$ is allowed for any trial matrix $X$. Conversely, an allowed $\alpha$ satisfies $D(g)\alpha=\alpha$ for all $g$, so $\Pi\alpha=\alpha$. The image of $\Pi$ is thus the complete space of allowed tensors.

A projector has eigenvalues 0 and 1, so its trace is the dimension of its image. Since $\operatorname{tr}(R\otimes R)=(\operatorname{tr}R)^2$, the number of independent constants is
\begin{equation}
n_\alpha=\frac1{|G|}\sum_{(R,\tau)\in G}\tau\det(R)(\operatorname{tr}R)^2 .
\label{eq:count}
\end{equation}

Because $D(g)^T=D(g^{-1})$, the average is also symmetric, $\Pi^T=\Pi$. The projection is therefore orthogonal:
\begin{equation}
\|X\|^2=\|\Pi X\|^2+\|X-\Pi X\|^2 .
\end{equation}
Applied to a noisy computed tensor, $\Pi X$ is the nearest allowed tensor in the Frobenius norm, and the second term measures the violation of symmetry. Inspect that residual before discarding it.

\section{Finding the group from the structure}

Let the columns of $B$ be the cell vectors. A point operation has fractional matrix $W$ and Cartesian matrix
\begin{equation}
R=BWB^{-1}.
\end{equation}
Orthogonality, $R^TR=1$, is equivalent to
\begin{equation}
W^T(B^TB)W=B^TB .
\end{equation}
For the hexagonal cell used here, integer matrices with entries $-1,0,1$ supply 24 candidates. A skewed cell may need larger integers. A general search takes as the columns of $W$ lattice vectors with the lengths and mutual angles of the original cell vectors.

An operation also needs a translation $t$ that maps all atoms onto atoms of the same species, modulo the lattice. If atom $i$ goes to atom $k$, its moment must obey
\begin{equation}
\tau\det(R)\,Rm_i=m_k .
\end{equation}
The translation matters in this search but drops out of the response to uniform fields.

\begin{verbatim}
input: cell B, atoms, moments m, trial matrix X
G = empty set
for each lattice-preserving integer matrix W:
    R = B W inverse(B)
    for each atom k of the species of atom 0:
        t = position[k] - W position[0]
        if (W,t) maps every species onto itself:
            for tau in {+1,-1}:
                if tau det(R) R m[i] = m[image(i)] for all i:
                    add (R,tau) to G, without duplicates
Y = 0
for each (R,tau) in G:
    Y = Y + tau det(R) R X transpose(R)
return Y/|G| and the count from the trace formula
\end{verbatim}

Use the primitive magnetic cell, or a larger cell whose lattice has the full symmetry. An unsymmetrical supercell can hide operations. Both values of $\tau$ must be tried for every translation, because a translation combined with time reversal contributes $(1,-1)$ to the point group and forbids $\alpha$ altogether.

\section{Chromium sesquioxide}

Place $z$ along the threefold axis and $x$ along a twofold axis. With the chromium coordinate $z_{\rm Cr}$ in units of the hexagonal height, four ions on one axis have heights and moments
\begin{equation}
\begin{array}{c|cccc}
h&\tfrac12-z_{\rm Cr}&z_{\rm Cr}&1-z_{\rm Cr}&\tfrac12+z_{\rm Cr}\\ \hline
m_z&+&-&+&-
\end{array}
\end{equation}
Inversion about the origin sends $h$ to $-h$ modulo 1. It exchanges the first and fourth ions, and the second and third. An axial moment does not change under inversion, but the two ions of each pair carry opposite moments. Inversion must therefore be combined with time reversal.

The twofold rotation about an $x$ axis at height $1/4$ sends $h$ to $1/2-h$. It exchanges the first and second ions and reverses $m_z$, as the order requires, so it is unprimed, that is, not combined with time reversal. The threefold rotation is unprimed too. The group is $\bar3'm'$: six proper operations with $\tau=1$ and six improper ones with $\tau=-1$. In both sets $\tau\det(R)=1$.

Now solve the constraints. For the threefold rotation, $R\alpha R^T=\alpha$ means $R\alpha=\alpha R$. The transverse part of $R$ is
\begin{equation}
R_\perp=-\tfrac12 I+\tfrac{\sqrt3}{2}J,\qquad
J=\begin{pmatrix}0&-1\\1&0\end{pmatrix}.
\end{equation}
The transverse block of $\alpha$ must commute with $J$:
\begin{equation}
J\begin{pmatrix}p&q\\r&s\end{pmatrix}
=\begin{pmatrix}-r&-s\\p&q\end{pmatrix},
\quad
\begin{pmatrix}p&q\\r&s\end{pmatrix}J
=\begin{pmatrix}q&-p\\s&-r\end{pmatrix}.
\end{equation}
Hence $s=p$ and $r=-q$. The mixed column $v=(\alpha_{xz},\alpha_{yz})^T$ obeys $(R_\perp-I)v=0$. Since
\begin{equation}
\det(R_\perp-I)=\left(-\tfrac32\right)^2+\left(\tfrac{\sqrt3}{2}\right)^2=3,
\end{equation}
$v=0$. The same argument removes the mixed row. Finally, the twofold matrix $\operatorname{diag}(1,-1,-1)$ changes $\alpha_{xy}$ to $-\alpha_{xy}$, so $q=0$. Primed inversion adds no constraint because $(-I)\alpha(-I)=\alpha$. Thus
\begin{equation}
\alpha=\operatorname{diag}(\alpha_\perp,\alpha_\perp,\alpha_\parallel).
\end{equation}
There are three permitted diagonal entries but two independent constants.

The count agrees. The identity contributes 9, three twofold rotations contribute $3\times1$, and the two threefold rotations have zero trace. Their products with primed inversion contribute the same again:
\begin{equation}
n_\alpha=\frac{9+3+0+9+3+0}{12}=2 .
\end{equation}
Each operation preserves $X_{zz}$ and the sum $X_{xx}+X_{yy}$, so averaging gives
\begin{equation}
\Pi X=\operatorname{diag}\left(\frac{X_{xx}+X_{yy}}2,
\frac{X_{xx}+X_{yy}}2,X_{zz}\right).
\end{equation}
For a trial matrix with diagonal $(-0.652,-1.641,-1.608)$ the result is $(-1.147,-1.147,-1.608)$, with zero off-diagonal entries.

\section{Cases that expose a faulty implementation}

Change the moment sequence to $+--+$. Inversion now joins equal moments and is unprimed. Its sign is $\tau\det(R)=-1$, so it demands $\alpha=-\alpha=0$. The two orders expose different mistakes, so both should be tested. Omitting both signs gives two constants for either order, which is right for the first and wrong for the second. Omitting the determinant alone gives zero for Cr$_2$O$_3$ and two for $+--+$; omitting $\tau$ alone gives zero for both. These counts assume that the group itself was found correctly. If the determinant is missing from the moment test as well, the two errors cancel and both counts come out right, so compare the listed operations and their $\tau$ too.

If the $+-+-$ moments turn along $x$, the threefold symmetry is lost and the twofold rotation about $x$ becomes primed. With $R=\operatorname{diag}(1,-1,-1)$ and sign $-1$, the surviving entries are $xy,xz,yx,zx$. Along $y$ the same rotation is unprimed, and $xx,yy,zz,yz,zy$ survive. A spin-flop transition thus changes the list of runs. In the paramagnet, time reversal is itself a symmetry and $\alpha=0$.

\section{A microscopic test of the tensor form}

A symmetry argument should also be confronted with a response that does not use the projector. Consider Cr spins $S=3/2$ surrounded by six oxygen ions:
\begin{equation}
\mathcal H=\sum_\ell w(r_\ell)(S\cdot\hat r_\ell)^2+b\cdot S,
\quad w(r)=w_0\left(\frac{r_0}{r}\right)^5 .
\end{equation}
Here $m=-\langle S\rangle$ is the moment in units of $g\mu_B$, and $b$ is the exchange field in energy units. An electric field shifts Cr by $u$ relative to oxygen, replacing each bond vector $r_\ell$ by $r_\ell-u$.

The site response is $A_{ij}=\partial m_j/\partial u_i$. If $f_i$ is the force on the ion and $F$ its free energy,
\begin{equation}
\frac{\partial f_i}{\partial b_j}
=-\frac{\partial^2F}{\partial b_j\partial u_i}
=\frac{\partial m_j}{\partial u_i}.
\end{equation}
At 250 K the two sides, differentiated separately, agree within $6\times10^{-8}$ of the largest site entry. This tests the claim that one tensor serves both effects.

Let $\chi_L$ be the lattice susceptibility, $Ze$ the Cr charge and $V$ the volume of the hexagonal cell with its 12 Cr ions. Equating $12Zeu/V$ to $\epsilon_0\chi_LE$ gives
\begin{equation}
\frac{u}{E}=\frac{\epsilon_0\chi_LV}{12Ze}.
\end{equation}
With $\bar A$ the mean site response, $\mu_0M=\mu_0g\mu_B(12/V)\bar Au$, and therefore
\begin{equation}
\alpha=\frac{g\mu_B\chi_L}{c^2Ze}\,\bar A ,
\label{eq:conversion}
\end{equation}
where $\mu_0\epsilon_0=1/c^2$ and $c$ is the speed of light.

The exchange field responds to the induced moments. In mean field, each sublattice feels $b=-\Lambda m_{\rm opposite}$. Near the transition the single-ion susceptibility is $S(S+1)/(3k_BT)$, if anisotropy is neglected; setting its product with $\Lambda$ to one gives
\begin{equation}
k_BT_N=\frac{\Lambda S(S+1)}3 .
\end{equation}
For a uniform induced moment $\bar m$ and a single-ion susceptibility $\chi$ along the chosen axis,
\begin{equation}
\bar m=\bar Au-\Lambda\chi\bar m
\quad\Longrightarrow\quad
\bar m=\frac{\bar Au}{1+\Lambda\chi}.
\end{equation}
A direct self-consistent solution at 250 K reproduced this formula for both axes within a relative tolerance of $2\times10^{-4}$.

\section{Numbers and their meaning}

Take $a=4.96$ and $c=13.60$ \AA{} for the hexagonal cell, $z_{\rm Cr}=0.348$ and an oxygen coordinate of $0.306$. The rough model parameters are $T_N=310$ K, $w_0=0.4$ meV, $r_0=2$ \AA, $\chi_L=6$, $Z=3$ and $g=2$. They give $\Lambda=21.37$ meV. At 250 K the ordered moment is $\sigma=0.969$, hence $b=\Lambda\sigma=20.71$ meV. A field of 1 MV/cm shifts Cr by 0.00267 \AA. This field is only a round reference value: it means 50 kV across a crystal 0.5 mm thick, which may break down first. At lower fields the linear responses below scale in proportion.

With $b$ frozen, the response is $0.228$ ps/m transversely and $-0.389$ ps/m longitudinally. The feedback divisors are 1.998 and 1.640, so
\begin{equation}
\alpha_\perp=\frac{0.228}{1.998}=0.114,\qquad
\alpha_\parallel=\frac{-0.389}{1.640}=-0.237
\end{equation}
in ps/m. The transverse divisor is close to 2 because, without anisotropy, a small transverse field $\delta b$ turns the moment through the angle $\delta b/b$. The induced transverse moment is $\sigma\,\delta b/b$, so $\chi_\perp=\sigma/b=1/\Lambda$. The largest off-diagonal entry of the frozen-field response is $5\times10^{-10}$ ps/m. For $+--+$ order, at the same $b$ and temperature, the largest entry of all is $7\times10^{-12}$ ps/m. Reversing all moments reverses the sign of $\alpha$.

At 50 K the constants become $0.221$ and $-0.0045$ ps/m. Their ratio moves from $-2.08$ to $-0.020$, so no fixed relation ties them in this model. The longitudinal decrease has a simple cause. A displacement along $z$ preserves the threefold axis, and the single-ion Hamiltonian reduces, up to a constant, to $D(u)S_z^2+bS_z$. Its terms commute, so
\begin{equation}
\frac{\partial m_z}{\partial u_z}=\frac{D'(u)}{k_BT}
\left(\langle S_z^3\rangle-\langle S_z\rangle\langle S_z^2\rangle\right).
\end{equation}
At low temperature one eigenstate of $S_z$ is occupied, and the bracket vanishes exponentially, faster than $1/T$ grows. This law belongs to the mean-field, spin-only model, whose excitation gap is about $b$. It does not describe the crystal, which has low-energy spin waves and whose measured $\alpha_\parallel$ changes sign near 100 K and stays finite at low temperature. Symmetry permits $\alpha_\parallel$ throughout, but does not require it to be large.

At 250 K and 1 MV/cm, $\mu_0M$ is 0.011 mT transversely and $-0.024$ mT longitudinally. Conversely, $\mu_0H=1$ T produces polarizations of $9.1\times10^{-6}$ and $-1.9\times10^{-5}$ $\mu$C/cm$^2$.

These magnitudes are not predictions for Cr$_2$O$_3$, whose longitudinal coefficient reaches, roughly, a few ps/m below its ordering temperature. One important omission is exchange striction: the field shifts the two sublattices in opposite surroundings and can strengthen the parallel coupling within one while weakening it within the other. Suppose this changes the size of the exchange field by the fractions $+\kappa u$ and $-\kappa u$ on the up and down sublattices, with $\kappa=1$ per \AA, an assumed size. Since the exchange fields are opposite, both sublattices receive the same extra field $\Lambda\sigma\kappa u$ along $z$. It induces a moment $\chi_\parallel\Lambda\sigma\kappa u$, which feedback divides by $1+\Lambda\chi_\parallel$. The extra longitudinal response is
\begin{equation}
\bar A_{\rm ex}=\kappa\sigma\frac{\Lambda\chi_\parallel}{1+\Lambda\chi_\parallel}
=0.969\times\frac{0.640}{1.640}=0.378\ \text{\AA}^{-1}.
\end{equation}
The prefactor in (\ref{eq:conversion}) is $2.58\times10^{-21}$ s, which gives 9.7 ps/m, about 41 times the magnitude of the retained longitudinal term. The single-ion model therefore tests the tensor form, not the strength of the longitudinal effect. Real samples may also hold both antiferromagnetic domains. If fractions $f$ and $1-f$ have opposite order and otherwise equal response, the mean tensor is $(2f-1)\alpha$; a 60:40 mixture keeps one fifth of it.

The other approximations tested here matter less. Including ligands out to 4 \AA, with the exchange field and feedback divisors held fixed, changes $\alpha_\perp$ to 0.117 ps/m and leaves $\alpha_\parallel$ at $-0.237$ ps/m. The approach is not monotonic: a cutoff of 3.6 \AA{} gives 0.124 and $-0.249$ ps/m, and by 12 \AA{} the values settle at 0.118 and $-0.237$ ps/m. The rounded coordinates matter at a similar level: with six ligands, $z_{\rm Cr}=0.3475$ gives 0.106 and $-0.227$ ps/m, so the third digit holds only for the inputs stated. The nonlinear correction to the frozen-field diagonal response at 1 MV/cm is at most $2\times10^{-5}$ of the linear value. Halving the displacement step changes that response by a relative $2\times10^{-8}$.

\section{Cost, stability and failure modes}

With $n_L$ lattice candidates, $N_m$ trial translations and $N$ atoms, direct pair matching costs $O(n_LN_mN^2)$. Choosing trial translations from the least numerous species reduces $N_m$. The tensor average costs two $3\times3$ products per operation, which is negligible beside the response calculation. If generators are already known, solving $D(g)\alpha=\alpha$ for them alone gives the same space, because invariance under generators implies invariance under their products.

The average has no small denominators. Since the eigenvalues of $\Pi$ are 0 and 1, a rank threshold of $1/2$ separates them well. The delicate step is recognition of the group. If the position tolerance is too tight, numerical noise removes true operations; if the moment tolerance is too loose, real canting is ignored and false operations enter. Checking $\Pi^2=\Pi$ reveals many incomplete lists, but not all. A proper subgroup always passes, because it is closed, and may return too many constants. Some lists that are not closed pass too, because different operations can have the same $D(g)$. Check closure of the pairs $(R,\tau)$ separately. Repeat the search over a range of tolerances and look for a stable group.

The fractional matrix $W$ may replace $R$ in (\ref{eq:count}), since similar matrices share trace and determinant. It may not replace $R$ in (\ref{eq:trans}) when $\alpha$ holds Cartesian entries. Since $R\alpha R^T=BW(B^{-1}\alpha B^{-T})W^TB^T$, the product with $W$ transforms the lattice components $B^{-1}\alpha B^{-T}$. Applied to Cartesian entries in a hexagonal cell it gives a wrong tensor, yet that average is still idempotent and has the right trace, so neither check reveals the error.

Axes need equal care. Tilting the crystal by an angle $\theta$ about $y$ gives
\begin{equation}
\alpha'_{xz}=(\alpha_\parallel-\alpha_\perp)\sin\theta\cos\theta .
\end{equation}
For the 250 K values and $\theta=1^\circ$ this is $-0.0061$ ps/m, about 5\% of $\alpha_\perp$. An apparent forbidden entry of this size may be misalignment, so transform the tensor to crystal axes before concluding that the magnetic symmetry is lower. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Cell a, c: 4.96, 13.60 angstrom; z_Cr, x_O: 0.348, 0.306
Lattice candidates; crystal point operations: 24; 12
Cr2O3 order +-+- along z: operations 12, constants 2, entries xx yy zz
order +--+ along z: operations 12, constants 0, entries none
order +-+- along x: operations 4, constants 4, entries xy xz yx zx
order +-+- along y: operations 4, constants 5, entries xx yy yz zy zz
paramagnet: operations 24, constants 0, entries none
Cr2O3 classes: det, tau, trace, count, contribution to sum
  +1, +1, +3, 1, 9
  +1, +1, +0, 2, 0
  +1, +1, -1, 3, 3
  -1, -1, +1, 3, 3
  -1, -1, +0, 2, 0
  -1, -1, -3, 1, 9
Cr2O3 order +-+- along z, wrong counts without both signs, tau, det: 2, 0, 0
order +--+ along z, wrong counts without both signs, tau, det: 2, 0, 2
Trial matrix X, rows: [[-0.652 -0.175  1.664] [ 0.659 -1.641 -0.005] [-0.623  0.149 -1.608]]
Averaged X diagonal: [-1.147 -1.147 -1.608]
Ordering temperature; example temperature: 310; 250 K
Ligand strength, reference distance, power: 0.4 meV, 2.0 angstrom, 5
Lattice susceptibility; Cr charge: 6; 3 e
Single-ion anisotropy D: -0.0367 meV
Exchange constant Lambda: 21.371 meV
Ordered moment <S> at 250 K: 0.9691
Exchange field energy b at 250 K: 20.712 meV
Cr displacement at 1 MV/cm: 0.00267 angstrom
Frozen-field alpha_perp, alpha_par: 0.2277, -0.3886 ps/m
Feedback divisors perp, par: 1.9982, 1.6399
Model alpha_perp, alpha_par at 250 K: 0.1139, -0.2370 ps/m
Model alpha_perp, alpha_par at 50 K: 0.2206, -0.004520 ps/m
Ratio par/perp at 250 K, 50 K: -2.0797, -0.020488
Largest computed off-diagonal entry: 4.7e-10 ps/m
Largest entry for +--+ order: 7.2e-12 ps/m
Reciprocity relative error: 5.9e-08
mu0*M at 1 MV/cm perp, par: 0.01139, -0.02370 mT
P at mu0*H = 1 T perp, par: 9.067e-06, -1.886e-05 uC/cm2
Omitted exchange striction, assumed 1 per angstrom: 9.7426 ps/m
Alpha perp, par with ligands to 4 angstrom: 0.1169, -0.2366 ps/m
Largest nonlinear fraction at 1 MV/cm: 1.8e-05
Apparent xz entry from 1 degree tilt: -0.00612 ps/m
Relative shift on halving derivative step: 1.8e-08
\end{verbatim}
